# Inverse effective mass from interpolated Hamiltonians and Hall errors near crossings: a numerical check

```python
"""Inverse effective mass from an interpolated Hamiltonian, and its use in Hall data.

Result under test, for H(k) = sum_R exp(i k.R) H(R) with eigenvalues E_n:
  M_ab = d2E_n/dk_a dk_b
       = (H_ab)_nn + 2 Re sum_m (H_a)_nm (H_b)_mn / (E_n - E_m),
where H_a, H_ab are k-derivatives of H and m runs over states not degenerate
with n.  The weak-field Hall conductivity for constant lifetime tau is
  sigma_xy = -e^3 tau^2 B I,  I = sum int (-f') (vx^2 Myy - vx vy Mxy).
On closed surfaces the integrand may be antisymmetrized in x and y; the share
of an open piece of surface is defined by that antisymmetrized form.
Dropping close pairs (E_n near E_m) keeps the sum of M but spoils I.
Energies are in eV, lengths in angstrom; M is printed in units of 1/m_e.
GaAs inputs are rough typical values; the avoided crossing is a round model.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, k1
from scipy.integrate import simpson

HB2M = const.hbar**2 / const.m_e / const.e * 1e20      # hbar^2/m_e, eV A^2
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
PAIR_TOL = 1e-9     # eV: exact doublets only, far above rounding


def interpolate(k, R, HR, tau):
    """H, first and second k-derivatives; tau are orbital positions."""
    n, N = HR.shape[1], len(k)
    H = np.zeros((N, n, n), complex)
    dH = np.zeros((N, 3, n, n), complex)
    ddH = np.zeros((N, 3, 3, n, n), complex)
    for Rv, hop in zip(R, HR):
        d = Rv[:, None, None] + tau.T[:, None, :] - tau.T[:, :, None]
        term = hop * np.exp(1j * np.tensordot(k, d, axes=(1, 0)))
        grad = 1j * d[None] * term[:, None]
        H += term
        dH += grad
        ddH += 1j * d[None, :, None] * grad[:, None]
    return H, dH, ddH


def rotate(H, dH, ddH):
    """Eigenvalues, eigenvectors, H_a in the eigenbasis, diagonal of H_ab."""
    E, U = np.linalg.eigh(H)
    Ud = U.conj().swapaxes(-1, -2)
    V = Ud[:, None] @ dH @ U[:, None]
    W = Ud[:, None, None] @ ddH @ U[:, None, None]
    return E, U, V, np.einsum('kabnn->kabn', W).real


def interband(E, V, skip):
    """Interband part of M, leaving out pairs closer than skip."""
    gap = E[:, :, None] - E[:, None, :]
    inv = np.where(np.abs(gap) > skip, 1 / np.where(gap == 0, 1, gap), 0)
    return 2 * np.einsum('kanm,kbmn->kabn', V * inv[:, None], V).real


def velocity(V):
    return np.einsum('kann->kan', V).real


def hessian(energy, k0, h):
    """Second differences of eigenvalues."""
    step = h * np.eye(3)
    rows = []
    for a in step:
        for b in step:
            e = energy(np.array([k0 + a + b, k0 + a - b, k0 - a + b, k0 - a - b]))
            rows.append((e[0] - e[1] - e[2] + e[3]) / (4 * h * h))
    return np.array(rows).reshape(3, 3, -1)


# ---- general mass formula on a random Hamiltonian, two phase conventions
rng = np.random.default_rng(4)
R_half = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0]], float)
hops = 0.3 * (rng.normal(size=(4, 4, 4)) + 1j * rng.normal(size=(4, 4, 4)))
R_rand = np.vstack([np.zeros((1, 3)), R_half, -R_half])
H_rand = np.concatenate([np.diag([0, 2, 4, 6]).astype(complex)[None], hops,
                         hops.conj().swapaxes(1, 2)])
k_rand = np.array([0.4, -0.7, 1.1])
parts = []
for tau_orb in (np.zeros((4, 3)), rng.uniform(size=(4, 3))):
    E, U, V, intra = rotate(*interpolate(k_rand[None], R_rand, H_rand, tau_orb))
    parts.append((intra[0], (intra + interband(E, V, 0))[0]))
fd = hessian(lambda k: np.linalg.eigvalsh(
    interpolate(k, R_rand, H_rand, np.zeros((4, 3)))[0]), k_rand, 5e-4)
assert np.allclose(parts[0][1], fd, atol=2e-3)        # second-difference error
assert np.allclose(parts[0][1], parts[1][1], atol=1e-9)
assert np.abs(parts[0][0] - parts[1][0]).max() > 1e-2

# ---- weak-field Hall formula against orbits in a finite field (e=hbar=tau=1)
axis = 2 * np.pi * (np.arange(48) + 0.5) / 48
kx, ky = np.meshgrid(axis, axis, indexing='ij')


def orbit_velocity(q):
    s = 0.3 * np.sin(q[0] + q[1])
    return np.array([np.sin(q[0]) + s, 0.7 * np.sin(q[1]) + s])


def past_rate(q, field):
    v = orbit_velocity(q)
    return field * np.array([v[1], -v[0]])


field, dt, q = 0.01, 0.05, np.array([kx, ky])
history = []
for i in range(501):
    history.append(orbit_velocity(q) * np.exp(-i * dt))
    r1 = past_rate(q, field)
    r2 = past_rate(q + dt / 2 * r1, field)
    r3 = past_rate(q + dt / 2 * r2, field)
    r4 = past_rate(q + dt * r3, field)
    q = q + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
path = simpson(np.array(history), dx=dt, axis=0)
vx, vy = orbit_velocity(np.array([kx, ky]))
mix = 0.3 * np.cos(kx + ky)
occ = expit((-0.5 + np.cos(kx) + 0.7 * np.cos(ky) + mix) / 0.2)
mdf = occ * (1 - occ) / 0.2
orbit_hall = np.mean(mdf * (vx * path[1] - vy * path[0])) / 2
formula_hall = -field * np.mean(
    mdf * (vx**2 * (0.7 * np.cos(ky) + mix) - vx * vy * mix))
# the remaining difference is of second order in the field
assert abs(orbit_hall / formula_hall - 1) < 2e-3


# ---- avoided crossing
def crossing(q, v0, w, gap):
    eye = np.eye(2)
    H = ((q @ v0)[:, None, None] * eye + (q @ w)[:, None, None] * SZ
         + gap / 2 * SX)
    dH = v0[:, None, None] * eye + w[:, None, None] * SZ
    dH = np.broadcast_to(dH, (len(q),) + dH.shape)
    return H, dH, np.zeros((len(q), len(v0), len(v0), 2, 2), complex)


v0, w = np.array([3.0, 1.0]), np.array([1.0, 2.0])
cross = abs(v0[0] * w[1] - v0[1] * w[0])
print(f"Crossing model: v0 = {v0} eV A, w = {w} eV A")
print(f"|v0 x w| = {cross:.3f} eV^2 A^2")
for gap in (0.02, 0.002):
    cut, kt = 20 * gap, 0.02
    u = np.linspace(-cut, cut, 401)
    y = np.arange(-cut - 0.5, cut + 0.5, 0.01)
    uu, yy = np.meshgrid(u, y, indexing='ij')
    qq = np.stack([uu.ravel(), yy.ravel()], 1) @ np.linalg.inv(np.array([w, v0])).T
    E, U, V, intra = rotate(*crossing(qq, v0, w, gap))
    M, v = intra + interband(E, V, 0), velocity(V)
    f = expit(-E / kt)
    area = f * (1 - f) / kt * (u[1] - u[0]) * 0.01 / cross
    xy_form = v[:, 0]**2 * M[:, 1, 1] - v[:, 0] * v[:, 1] * M[:, 0, 1]
    yx_form = v[:, 1]**2 * M[:, 0, 0] - v[:, 0] * v[:, 1] * M[:, 0, 1]
    sheet = (area * (xy_form + yx_form) / 2).sum(0)
    one_sided = (area * xy_form).sum(0)
    inside = cut / np.hypot(cut, gap / 2)             # part of spike in the box
    assert np.allclose(sheet, [-cross * inside, cross * inside], atol=5e-3)
    open_value = 2 * v0[0] * w[1] * inside            # open piece, not antisymmetrized
    assert np.allclose(one_sided, [-open_value, open_value], atol=5e-3)
    print(f"gap {gap} eV: Hall lower {sheet[0]:.3f}, upper {sheet[1]:.3f} eV^2 A^2")
    print(f"  one-sided integrand, upper: {one_sided[1]:.3f} eV^2 A^2")

gap, w1 = 0.02, np.array([1.0])
kappa = gap / (2 * w1[0])
print(f"Spike half-width for gap {gap} eV, w = 1 eV A: {kappa:.3f} 1/A")
for ratio in (1, 4, 10):
    h, vals = ratio * kappa, []
    for off in (0.0, 0.5):
        line = ((np.arange(-4000, 4001) + off) * h)[:, None]
        E, U, V, intra = rotate(*crossing(line, np.array([0.0]), w1, gap))
        got = h * interband(E, V, 0)[:, 0, 0, 1].sum() / (2 * w1[0])
        j = np.arange(1, 80)
        x = 2 * np.pi * j / ratio
        want = 1 + 2 * np.sum(x * k1(x) * np.cos(2 * np.pi * j * off))
        assert abs(got - want) < 1e-5
        vals.append(got)
    print(f"spacing/half-width {ratio}: sum/exact on {vals[0]:.3f}, off {vals[1]:.3f}")

# ---- GaAs valence bands: p orbitals with spin on the fcc lattice
a_lat, g1, g2, g3, so = 5.65, 7.0, 2.1, 2.9, 0.34
print(f"GaAs rough inputs: a = {a_lat} A, spin-orbit = {so} eV")
print(f"Luttinger g1, g2, g3 = {g1}, {g2}, {g3}")
unit = HB2M / 2 / a_lat**2
hop_a = (g1 + 4 * g2) * unit
hop_b = 2 * (g1 - 2 * g2) * unit - hop_a
hop_c = 6 * g3 * unit
print(f"Hoppings A, B, C = {hop_a:.3f}, {hop_b:.3f}, {hop_c:.3f} eV")
eps = np.zeros((3, 3, 3))
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, l], eps[i, l, j] = 1, -1
onsite = so / 3 * sum(np.kron(-1j * eps[i], s) for i, s in enumerate((SX, SY, SZ)))
R_list, H_list = [np.zeros(3)], [onsite]
for i, j in ((0, 1), (0, 2), (1, 2)):
    for si in (1, -1):
        for sj in (1, -1):
            r = np.zeros(3)
            r[i], r[j] = si, sj
            orb = np.diag(np.where(r != 0, hop_a, hop_b))
            orb[i, j] = orb[j, i] = hop_c * si * sj
            R_list.append(r * a_lat / 2)
            H_list.append(np.kron(orb, np.eye(2)))
R_ga, H_ga, no_tau = np.array(R_list), np.array(H_list), np.zeros((6, 3))
H_ga[0] -= np.eye(6) * np.linalg.eigvalsh(H_ga.sum(0))[-1]   # band top at zero


def gaas(k):
    return rotate(*interpolate(np.atleast_2d(k), R_ga, H_ga, no_tau))


def gaas_energy(k):
    return gaas(k)[0]


# mass against second differences; group sum without the inner pairs
k0 = np.array([0.03, 0.02, 0.05])
E, U, V, intra = gaas(k0)
inter = interband(E, V, PAIR_TOL)
fd = hessian(gaas_energy, k0, 2e-4)
assert np.allclose((intra + inter)[0], fd, atol=2e-2)  # eV A^2, step error
assert max(abs(V[0, :, 2 * i, 2 * i + 1]).max() for i in range(3)) < 1e-10
assert E[0, 4] - E[0, 2] < 0.25 < E[0, 2] - E[0, 1]
dropped = (intra + interband(E, V, 0.25))[0]
assert np.allclose(dropped[..., 2:].sum(-1), fd[..., 2:].sum(-1), atol=5e-2)
assert np.abs(dropped - fd).max() > 1
print(f"k0 = {k0} 1/A, heavy-light splitting {E[0, 4] - E[0, 2]:.4f} eV")
print(f"heavy Mzz at k0: intraband {intra[0, 2, 2, 5] / HB2M:.3f} /m_e")
print(f"  interband {inter[0, 2, 2, 5] / HB2M:.3f} /m_e")
print(f"  second difference {fd[2, 2, 5] / HB2M:.3f} /m_e")

# approach to the touching point
n_dir = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
warp = np.sqrt(g2**2 + 3 * (g3**2 - g2**2) * ((n_dir[0] * n_dir[1])**2
               + (n_dir[1] * n_dir[2])**2 + (n_dir[2] * n_dir[0])**2))
curv = -gaas_energy(0.002 * n_dir)[0] / 0.002**2 / (HB2M / 2)
assert np.allclose(curv[[5, 3]], [g1 - 2 * warp, g1 + 2 * warp], rtol=5e-3)
limits = []
for name, direction in (("x", [1, 0, 0]), ("z", [0, 0, 1])):
    E, U, V, intra = gaas(0.002 * np.array(direction, float))
    one, two = intra[0, 2, 2, 5] / HB2M, interband(E, V, PAIR_TOL)[0, 2, 2, 5] / HB2M
    limits.append(one + two)
    print(f"heavy Mzz, k->0 along {name}: {one:.2f} + {two:.2f} = {one + two:.2f} /m_e")
expected = [-(g1 - 2 * g2) + 3 * (g3**2 - g2**2) / g2, -(g1 - 2 * g2)]
assert np.allclose(limits, expected, atol=0.05)
E, U, V, intra = gaas(np.zeros(3))
centre = (intra + interband(E, V, 1e-6))[0, 2, 2, 2:].mean() / HB2M
assert abs(centre + g1) < 1e-6 and abs(V).max() < 1e-10
print(f"group average of Mzz at k = 0: {centre:.3f} /m_e")

# no other hole pocket outside the integration sphere
k_max = 0.5
recip = 2 * np.pi / a_lat * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
frac = np.stack(np.meshgrid(*[np.arange(12) / 12] * 3, indexing='ij'), -1).reshape(-1, 3)
k_zone = frac @ recip
shifts = np.stack(np.meshgrid(*[[-1, 0, 1, 2]] * 3, indexing='ij'), -1).reshape(-1, 3) @ recip
far = np.linalg.norm(k_zone[:, None] - shifts[None], axis=2).min(1) > k_max
outer = -gaas_energy(k_zone[far])[:, -1].max()
assert outer > 0.5
print(f"lowest sampled hole energy beyond {k_max} 1/A: {outer:.2f} eV")


# ---- Hall integrals
def spherical_grid(n_ang, n_rad):
    xa, wa = np.polynomial.legendre.leggauss(n_ang)
    xr, wr = np.polynomial.legendre.leggauss(n_rad)
    c, r = (xa + 1) / 2, k_max * (xr + 1) / 2
    rr, cc, pp = np.meshgrid(r, c, np.pi / 2 * c, indexing='ij')
    s = np.sqrt(1 - cc**2)
    k = np.stack([rr * s * np.cos(pp), rr * s * np.sin(pp), rr * cc], -1)
    wt = np.einsum('i,j,k->ijk', wr * r**2 * k_max / 2, wa / 2, wa * np.pi / 4)
    return k.reshape(-1, 3), 8 * wt.ravel() / (2 * np.pi)**3


def transport(E, v, M, weight, mu, kt, power=0.0):
    """Per-band hole density, S and I, with lifetime ~ (hole energy)^power."""
    hole = expit((E - mu) / kt)
    mdf = hole * (1 - hole) / kt * weight[:, None]
    life = np.maximum(-E, 1e-12)**power
    S = (mdf * v[:, 0]**2 * life).sum(0)
    hall = mdf * life**2 * (v[:, 0]**2 * M[:, 1, 1] - v[:, 0] * v[:, 1] * M[:, 0, 1])
    return (weight[:, None] * hole).sum(0), S, hall


def hall_factor(p, S, hall):
    return -p.sum() * hall.sum() / S.sum()**2


temp, p_cm, life_s, b_field = 300.0, 1e18, 50e-15, 1.0
kt = const.k * temp / const.e
k_grid, weight = spherical_grid(14, 48)
E, U, V, intra = gaas(k_grid)
v = velocity(V)
M = intra + interband(E, V, PAIR_TOL)
mu = brentq(lambda m: (weight[:, None] * expit((E - m) / kt)).sum() - p_cm * 1e-24,
            -0.5, 0.8)
p, S, hall = transport(E, v, M, weight, mu, kt)
r_true = hall_factor(p, S, hall)
hole = expit((E - mu) / kt)
sea = -(weight[:, None] * hole * (M[:, 0, 0] * M[:, 1, 1] - M[:, 0, 1]**2)).sum()
assert abs(sea / hall.sum() - 1) < 1e-2                # same grid, different integrands
k_c, w_c = spherical_grid(10, 32)
Ec, Uc, Vc, ic = gaas(k_c)
r_small = hall_factor(*transport(Ec, velocity(Vc), ic + interband(Ec, Vc, PAIR_TOL),
                                 w_c, mu, kt))
assert abs(r_small / r_true - 1) < 1e-2

inv_mass = S.sum() / p.sum() / HB2M
mobility = const.e * life_s / const.m_e * inv_mass * 1e4
print(f"T = {temp:.0f} K, p = {p_cm:.0e} cm^-3, tau = {life_s * 1e15:.0f} fs, B = {b_field} T")
print(f"kT = {kt:.5f} eV, Fermi level above band top {mu:.4f} eV")
print(f"mean inverse mass {inv_mass:.3f} /m_e")
print(f"drift mobility {mobility:.1f} cm2/Vs")
print(f"conductivity {p_cm * const.e * mobility:.2f} S/cm")
print(f"Hall factor, full formula {r_true:.3f}")
print(f"Hall factor, Fermi-sea form {-p.sum() * sea / S.sum()**2:.3f}")
print(f"Hall coefficient {r_true / (p_cm * const.e):.3f} cm3/C")
band_hall = hall.sum(0)
print(f"light sheet: density share {p[2:4].sum() / p.sum():.4f}")
print(f"light sheet: Hall share {band_hall[2:4].sum() / band_hall.sum():.4f}")

assert (E[:, 2] - E[:, 1]).min() > 0.1      # thresholds touch heavy-light pairs only
# the sharp cut-off leaves a grid error of up to one or two percentage points
for skip in (0.01, 0.03, 0.1):
    bad = hall_factor(*transport(E, v, intra + interband(E, V, skip), weight, mu, kt))
    print(f"pairs below {skip} eV dropped: Hall factor {bad:.3f}, error {100 * (bad / r_true - 1):.1f} %")
assert abs(bad / r_true - 1) > 0.1

for cells in (10, 25):
    line = (np.arange(cells) + 0.5) * k_max / cells
    k_u = np.stack(np.meshgrid(line, line, line, indexing='ij'), -1).reshape(-1, 3)
    k_u = k_u[np.linalg.norm(k_u, axis=1) < k_max]
    w_u = np.full(len(k_u), 8 * (k_max / cells)**3 / (2 * np.pi)**3)
    Eu, Uu, Vu, iu = gaas(k_u)
    r_u = hall_factor(*transport(Eu, velocity(Vu), iu + interband(Eu, Vu, PAIR_TOL),
                                 w_u, mu, kt))
    print(f"offset grid, spacing {k_max / cells:.3f} 1/A: Hall factor {r_u:.3f}")
assert abs(r_u / r_true - 1) < 0.02

# ---- size of neglected effects
for power in (-0.5, 1.5):
    r_p = hall_factor(*transport(E, v, M, weight, mu, kt, power))
    print(f"lifetime ~ energy^{power}: Hall factor {r_p:.3f}")
inv_light = S[2:4].sum() / p[2:4].sum() / HB2M
omega = const.e * b_field / const.m_e * inv_light
print(f"light holes: omega_c tau {omega * life_s:.3f}")
print(f"light holes: Landau spacing {const.hbar * omega / const.e:.5f} eV")
broad = const.hbar / life_s / const.e
blurred = hall[(E[:, 4] - E[:, 2]) < broad].sum() / hall.sum()
print(f"lifetime broadening hbar/tau {broad:.4f} eV")
# sharp cut-off on a coarse grid; finer grids give about 0.05
print(f"Hall share with heavy-light splitting below it, coarse grid {blurred:.4f}")
mdf = hole * (1 - hole) * weight[:, None]
k_heavy = (mdf[:, 5] * np.linalg.norm(k_grid, axis=1)).sum() / mdf[:, 5].sum()
asym = 80.0                                            # rough, eV A^3
shell = k_grid[:14 * 14]                               # one radius, all directions
kv = k_heavy * shell / np.linalg.norm(shell, axis=1)[:, None]
cubic = kv * (np.roll(kv, -1, axis=1)**2 - np.roll(kv, -2, axis=1)**2)
spin = np.array([np.kron(np.eye(3), s) for s in (SX, SY, SZ)])
# acts on the spin in all six states; the same coefficient confined to the
# J = 3/2 states gives a splitting of at most about 0.008 eV
term = 1.5 * asym * np.einsum('ka,aij->kij', cubic, spin)
heavy = gaas(kv)[1][:, :, 4:6]
levels = np.linalg.eigvalsh(heavy.conj().swapaxes(1, 2) @ term @ heavy)
split = (levels[:, 1] - levels[:, 0]).max()
print(f"mean heavy-hole wavevector {k_heavy:.4f} 1/A")
print(f"inversion asymmetry, rough coefficient {asym:.0f} eV A^3")
print(f"  largest heavy doublet splitting at that k, term on all six states {split:.5f} eV")
print("PASS")
```

It prints:

```
Crossing model: v0 = [3. 1.] eV A, w = [1. 2.] eV A
|v0 x w| = 5.000 eV^2 A^2
gap 0.02 eV: Hall lower -4.998, upper 4.998 eV^2 A^2
  one-sided integrand, upper: 11.996 eV^2 A^2
gap 0.002 eV: Hall lower -4.998, upper 4.998 eV^2 A^2
  one-sided integrand, upper: 11.996 eV^2 A^2
Spike half-width for gap 0.02 eV, w = 1 eV A: 0.010 1/A
spacing/half-width 1: sum/exact on 1.012, off 0.988
spacing/half-width 4: sum/exact on 2.069, off 0.383
spacing/half-width 10: sum/exact on 5.012, off 0.080
GaAs rough inputs: a = 5.65 A, spin-orbit = 0.34 eV
Luttinger g1, g2, g3 = 7.0, 2.1, 2.9
Hoppings A, B, C = 1.838, -1.170, 2.077 eV
k0 = [0.03 0.02 0.05] 1/A, heavy-light splitting 0.1169 eV
heavy Mzz at k0: intraband -5.588 /m_e
  interband 2.149 /m_e
  second difference -3.439 /m_e
heavy Mzz, k->0 along x: -9.10 + 12.01 = 2.91 /m_e
heavy Mzz, k->0 along z: -2.80 + 0.00 = -2.80 /m_e
group average of Mzz at k = 0: -7.000 /m_e
lowest sampled hole energy beyond 0.5 1/A: 0.73 eV
T = 300 K, p = 1e+18 cm^-3, tau = 50 fs, B = 1.0 T
kT = 0.02585 eV, Fermi level above band top 0.0661 eV
mean inverse mass 2.386 /m_e
drift mobility 209.8 cm2/Vs
conductivity 33.61 S/cm
Hall factor, full formula 1.248
Hall factor, Fermi-sea form 1.248
Hall coefficient 7.788 cm3/C
light sheet: density share 0.0518
light sheet: Hall share 0.7269
pairs below 0.01 eV dropped: Hall factor 1.232, error -1.2 %
pairs below 0.03 eV dropped: Hall factor 1.095, error -12.2 %
pairs below 0.1 eV dropped: Hall factor 0.882, error -29.3 %
offset grid, spacing 0.050 1/A: Hall factor 1.112
offset grid, spacing 0.020 1/A: Hall factor 1.228
lifetime ~ energy^-0.5: Hall factor 1.667
lifetime ~ energy^1.5: Hall factor 1.505
light holes: omega_c tau 0.087
light holes: Landau spacing 0.00114 eV
lifetime broadening hbar/tau 0.0132 eV
Hall share with heavy-light splitting below it, coarse grid 0.0638
mean heavy-hole wavevector 0.0794 1/A
inversion asymmetry, rough coefficient 80 eV A^3
  largest heavy doublet splitting at that k, term on all six states 0.01832 eV
PASS
```
